\section*{Do shared infrared and Raman modes prove that hafnia is ferroelectric?}

\section*{Question}

I am trying to identify the phase of a hafnia sample from its vibrational spectra. Several lines appear at the same energies in infrared absorption and in Raman scattering. In a crystal with an inversion centre no mode can be active in both, so I conclude that my sample has no inversion centre. May I also conclude that it is ferroelectric? If not, what would the spectra have to show?

\section*{Answer}

No. If the lines really belong to the same modes, you have excluded an inversion centre. You have not shown that the crystal is polar, and still less that a field can reverse its polarization. Class 222 separates these statements: it has no inversion centre and allows shared modes, but its spontaneous polarization is zero.

\subsection*{What symmetry says about one mode}

I assume harmonic vibrations of a defect-free crystal near zero wavevector and first-order, nonresonant Raman scattering. Algebra is in atomic units. In a mode with coordinate $Q$, atom $i$ moves by $\mathbf u_i=\mathbf e_iQ/\sqrt{m_i}$, where $\mathbf e$ is the normalized eigenvector. With ionic charges $Z_i$, the infrared and Raman strengths follow from
\begin{equation}
\mathbf s=\frac{\partial\boldsymbol\mu}{\partial Q}=\sum_i\frac{Z_i\mathbf e_i}{\sqrt{m_i}},\qquad
R_{ab}=\frac{\partial\alpha_{ab}}{\partial Q},
\end{equation}
where $\boldsymbol\mu$ is the dipole and $\alpha$ the symmetric polarizability of a cell.

Let $g$ be the matrix of a point-group operation. For a nondegenerate mode, $g$ turns the displacement pattern $Q$ into $\chi(g)Q$, with $\chi(g)=\pm1$. The turned crystal has dipole change $g\mathbf sQ$. It is also the crystal with coordinate $\chi(g)Q$, whose dipole change is $\chi(g)\mathbf sQ$. The same argument holds for the polarizability, so
\begin{equation}
g\mathbf s=\chi(g)\mathbf s,\qquad gRg^{T}=\chi(g)R. \label{eq:rules}
\end{equation}
For inversion, $g=-1$, these read $-\mathbf s=\chi\mathbf s$ and $R=\chi R$. A nonzero $\mathbf s$ needs $\chi=-1$, a nonzero $R$ needs $\chi=+1$, and no mode can have both. This is your exclusion rule.

The spontaneous polarization $\mathbf P$ belongs to the equilibrium structure, not to a vibration. It obeys
\begin{equation}
g\mathbf P=\mathbf P\quad\text{for every }g. \label{eq:polar}
\end{equation}
I measure $\mathbf P$ along a continuous path from undistorted fluorite, which has an inversion centre. Each atom starts from its nearest fluorite site, and all displacements are scaled together, which keeps the final crystal's symmetry along the path. In a nonpolar class $\mathbf P$ therefore stays zero. In a polar class symmetry alone does not fix its value: starting some oxygens from other fluorite sites can lead to the same crystal with a different $\mathbf P$, so the choice of path is part of the definition. Inversion forces $\mathbf P=0$, but so can other operations.

\subsection*{The counter-example}

Class 222 contains the identity and three twofold rotations,
\begin{align}
C_{2z}&=\mathrm{diag}(-1,-1,1),\\
C_{2y}&=\mathrm{diag}(-1,1,-1),\\
C_{2x}&=\mathrm{diag}(1,-1,-1).
\end{align}
Under them $s_z$ has signs $(+,-,-)$. The component $R_{xy}$ takes the product of the $x$ and $y$ signs, which is also $(+,-,-)$. By (\ref{eq:rules}) a single mode may therefore have both. This species is called $B_1$. Likewise $B_2$ has $s_y$ and $R_{xz}$, and $B_3$ has $s_x$ and $R_{yz}$. The totally symmetric species $A$ has $R_{xx},R_{yy},R_{zz}$ and no dipole.

Now apply (\ref{eq:polar}). $C_{2z}$ requires $P_x=P_y=0$, and $C_{2x}$ requires $P_z=0$. Shared modes are allowed and the polarization vanishes.

\subsection*{What a shared mode does prove}

Let $\chi_V(g)=\mathrm{tr}\,g$ be the character of a vector and $\chi_S(g)=\tfrac12[(\mathrm{tr}\,g)^2+\mathrm{tr}\,g^2]$ that of a symmetric tensor. By orthogonality of characters, the vector and the tensor contain a common species precisely when
\begin{equation}
N=\frac1{|G|}\sum_g\chi_V(g)\chi_S(g)>0 .
\end{equation}
$N$ also counts the invariant tensors with one vector index and one symmetric pair. These are the independent piezoelectric constants in $P_a=\sum_{bc}d_{abc}\sigma_{bc}$, with $\sigma$ the stress. Polarity needs an invariant vector instead, so the number
\begin{equation}
N_P=\frac1{|G|}\sum_g\chi_V(g)
\end{equation}
must be positive.

In 222 the identity has $\chi_V=3$, $\chi_S=6$, and each rotation has $\chi_V=-1$, $\chi_S=2$. Hence $N=(18-6)/4=3$ and $N_P=(3-3)/4=0$. In the polar class mm2 the two mirrors have $\chi_V=1$, $\chi_S=2$, so $N=(18-2+2+2)/4=5$ and $N_P=(3-1+1+1)/4=1$.

Evaluating both sums for all 32 crystal classes gives 20 that allow shared modes, of which 10 are polar. The nonpolar ones are 222, $\bar4$, 422, $\bar42m$, 32, $\bar6$, 622, $\bar6m2$, 23 and $\bar43m$. A shared mode thus proves that the class permits piezoelectricity.

\subsection*{Two crystals with the same count}

To see how little the number of shared modes says, take two model crystals with four HfO$_2$ units per cell. Both are distorted fluorite with edges 0.52, 0.50 and 0.51~nm along $a,b,c$ (that is, $x,y,z$). One has space group $P2_12_12_1$ (class 222) and is hypothetical; I do not claim that hafnia forms it. The other has $Pca2_1$ (class mm2), the space group of the accepted ferroelectric phase. Their operations, in fractions of the edges, are
\begin{align}
P2_12_12_1:\;&(x,y,z),\ (\tfrac12-x,-y,\tfrac12+z),\nonumber\\
&(-x,\tfrac12+y,\tfrac12-z),\ (\tfrac12+x,\tfrac12-y,-z);\\
Pca2_1:\;&(x,y,z),\ (-x,-y,\tfrac12+z),\nonumber\\
&(\tfrac12+x,-y,z),\ (\tfrac12-x,y,\tfrac12+z).
\end{align}
The undistorted Hf, O1 and O2 sites are $(0,0,0)$, $(\frac14,\frac14,\frac14)$, $(\frac34,\frac34,\frac34)$ in the first and $(0,\frac14,0)$, $(\frac14,\frac12,\frac14)$, $(\frac14,0,\frac14)$ in the second. In both I shift these atoms by the same vectors, in nm:
\begin{align}
\text{Hf}:&\ (0.0104,\,0.0050,\,0.0051),\nonumber\\
\text{O1}:&\ (0.0156,\,-0.0100,\,-0.0357),\nonumber\\
\text{O2}:&\ (-0.0104,\,0.0050,\,0.0051).
\end{align}
The operations generate the other atoms.

Every operation except the identity moves all twelve atoms, so the 36 displacements contain each of the four species nine times. Removing three uniform translations leaves
\begin{align}
222:&\quad 9A+8B_1+8B_2+8B_3,\\
\text{mm2}:&\quad 8A_1+9A_2+8B_1+8B_2 .
\end{align}
In mm2, $A_1$ has $s_z$ and the diagonal Raman components, $A_2$ has $R_{xy}$ alone, $B_1$ has $s_x,R_{xz}$, and $B_2$ has $s_y,R_{yz}$. Each crystal therefore has 33 Raman modes, 24 infrared modes and 24 shared modes.

The polarizations differ. Take charges $+5e$ for Hf and $-2.5e$ for O. All $Pca2_1$ operations preserve the sign of $z$, so four equal contributions add:
\begin{align}
P_z&=\frac{4[5(0.0051)-2.5(-0.0357+0.0051)]}{0.1326}\,\frac{e}{\mathrm{nm}^2}\nonumber\\
&=3.08\,e/\mathrm{nm}^2=49.3~\mu\mathrm{C/cm^2}.
\end{align}
The $x$ and $y$ contributions cancel in pairs. In $P2_12_12_1$ each Cartesian displacement occurs twice with each sign, and all three components cancel.

\subsection*{What to look for instead}

Take the trace of the Raman rule in (\ref{eq:rules}). Since $\mathrm{tr}(gRg^T)=\mathrm{tr}\,R$,
\begin{equation}
[1-\chi(g)]\,\mathrm{tr}\,R=0 .
\end{equation}
If $\mathrm{tr}\,R\neq0$, then $\chi(g)=1$ for every $g$. If the same mode has $\mathbf s\ne0$, then $g\mathbf s=\mathbf s$ for every $g$: an invariant vector exists and the class is polar. For a degenerate mode, averaging its displacements over the group gives zero, while the trace is unchanged by each operation; its trace must vanish. The criterion thus holds in every class: \emph{an infrared-active mode with nonzero Raman trace proves polarity}.

If the long-range field of polar modes is neglected, a powder can reveal the trace. Write $R=a\mathbf 1+T$, with $a=\mathrm{tr}\,R/3$ and $\mathrm{tr}\,T=0$. For random orientations, isotropy and the symmetry of $T$ require
\begin{equation}
\langle T_{ij}T_{kl}\rangle=A\delta_{ij}\delta_{kl}+B(\delta_{ik}\delta_{jl}+\delta_{il}\delta_{jk}).
\end{equation}
Setting $i=j$ and summing gives $0=3A+2B$. Setting $k=i$, $l=j$ and summing gives $|T|^2\equiv\sum_{ij}T_{ij}^2=3A+12B$. Hence $B=|T|^2/10$ and $A=-|T|^2/15$. The cross term between $a$ and $T$ averages to zero. The ratio of crossed to parallel scattered intensity for linearly polarized light is
\begin{equation}
\rho=\frac{\langle R_{xy}^2\rangle}{\langle R_{xx}^2\rangle}
=\frac{B}{a^2+A+2B}=\frac{3|T|^2}{30a^2+4|T|^2}. \label{eq:rho}
\end{equation}
A traceless mode has $\rho=3/4$; a nonzero trace lowers it. This use of $\rho$ requires random grains and negligible depolarization by birefringence or multiple scattering. A textured film does not satisfy the first condition. The average also takes $R$ to be the same for every phonon direction in a grain. The long-range field described below breaks this for polar modes: their tensors depend on the phonon direction, which the scattering geometry fixes. A single resolved line can then have $\rho\ne3/4$ without any trace. For an infrared-active line in a powder, a lowered $\rho$ is therefore a hint of polarity, not a proof; the oriented-crystal test below avoids this difficulty.

For numbers, I neglect that field for now and join all atom pairs by unstressed springs of stiffness $k(r)=k_0\exp[(r_0^2-r^2)/w^2]$, with $k_0=1000$~eV/nm$^2$, $r_0=0.22$~nm and $w=0.15$~nm, and diagonalize the dynamical matrix. The polarizability, in relative units, is a sum over Hf--O pairs of $\exp[(r_0^2-r^2)/w^2](r_ar_b/r_0^2+\frac12\delta_{ab})$, differentiated by central differences.

In the 222 crystal the strongest $c$-polarized mode lies at 64.9~meV (523~cm$^{-1}$). Its Raman tensor has $R_{xy}$ alone, so $\rho=0.75$. In the mm2 crystal the corresponding mode lies at 66.5~meV (536~cm$^{-1}$). Scaled to $\sum_{ab}R_{ab}^2=1$, its tensor is $\mathrm{diag}(0.514,0.640,-0.571)$. Then $a=0.194$, $|T|^2=1-3a^2=0.887$, and (\ref{eq:rho}) gives $\rho=0.57$. The infrared strengths hardly distinguish the two: $|\mathbf s|$ is 1.55 and 1.58~$e/\sqrt{\mathrm{amu}}$. All eight $A_1$ modes of the mm2 model have $\rho$ between 0.14 and 0.69.

\subsection*{Two lines at one energy need not be one mode}

Accidental overlap can defeat both arguments. As a centrosymmetric case I keep Hf undisplaced in the first structure and give O2 the opposite shift to O1. The result is a twelve-atom $Pbca$ crystal with 15 infrared modes, 12 Raman modes and none shared. Yet 4 of its 12 Raman lines lie within 1~meV of an infrared line. At that resolution your first conclusion, that there is no inversion centre, could already be wrong.

The trace criterion is just as exposed. In the 222 model, 8 of the 9 $A$ lines lie within 1~meV of an infrared line, the closest at 0.013~meV. In five of these pairs the infrared line is very weak, with less than 0.3\% of the strongest line's $|\mathbf s|^2$. In a sixth, near 63~meV, the infrared line has 3\%, but the $A$ line is almost traceless ($\rho=0.747$) and would not suggest polarity. But two pairs, near 70 and 100~meV, have infrared strengths of at least 4\% of the strongest. If unresolved, each would look like one polar mode with $\rho$ clearly below $3/4$.

An oriented crystal offers a way out, because polar modes carry a long-range field. Let $\hat{\mathbf q}$ be the phonon direction, $V$ the cell volume and $\varepsilon_\infty$ an isotropic electronic dielectric constant. With no free charge, $\hat{\mathbf q}\cdot(\varepsilon_\infty\mathbf E+4\pi\mathbf P_{\rm ion})=0$. Since $\mathbf E$ is parallel to $\hat{\mathbf q}$ and $\mathbf P_{\rm ion}=\sum_n\mathbf s_nQ_n/V$, the force $\mathbf s_m\cdot\mathbf E$ changes the dynamical matrix to
\begin{equation}
D_{mn}=\omega_m^2\delta_{mn}+\frac{4\pi}{V\varepsilon_\infty}(\mathbf s_m\cdot\hat{\mathbf q})(\mathbf s_n\cdot\hat{\mathbf q}).
\end{equation}
A mode with $\mathbf s=0$ is untouched. In an orthorhombic crystal, a line from the diagonal Raman components that moves when $\hat{\mathbf q}$ turns is therefore polar. With $\varepsilon_\infty=4.5$, the largest shift of a $c$-polarized mode in the 222 model is 18~meV for $\hat{\mathbf q}$ along $c$, with modes paired in order of energy. A line that seems to stay put proves nothing, however: in the mm2 model, with the same pairing, four of the eight $A_1$ lines move by less than 0.3~meV when $\hat{\mathbf q}$ turns from $b$ to $c$. The field mixes traceless modes with one another, so it creates no trace. It can also modulate $\alpha$ directly, but $\sum_a\partial\alpha_{aa}/\partial E_c$ is an invariant vector and vanishes in 222.

\subsection*{From polar to ferroelectric, and to real films}

Even a proven polar class leaves switching open. You need a remanent polarization that reverses below breakdown, separated from leakage and trapped charge. An induced polarization is not enough. In a static field along $c$, $\omega_n^2Q_n=s_{n,z}E$, so
\begin{equation}
P_{\rm ion}=\frac{E}{V}\sum_n\frac{s_{n,z}^2}{\omega_n^2}=\frac{\chi E}{4\pi}.
\end{equation}
The 222 model has $\chi=5.8$. At 2~MV/cm its lattice polarization is 1.0~$\mu$C/cm$^2$, which returns to zero with the field.

The cell size, charges and field are roughly those of ferroelectric hafnia capacitors; the springs are not fitted to hafnia. The total dielectric constant, $4.5+5.8\approx10$, is low: values around 20, depending on the phase, are commonly quoted for hafnia. With 20, the induced lattice polarization would be about $15.5/5.8\approx2.7$ times larger. Real films also break the assumption of one aligned crystal. If randomly oriented mm2 grains could reverse only along their own axes and were fully poled, the average of $|\cos\theta|$ would be $1/2$, lowering 49 to about 25~$\mu$C/cm$^2$. Mixed phases lower it further if the others are nonpolar, and defects can activate forbidden lines.

Temperature does not change the selection rules while the average structure keeps its symmetry. If the zone-centre optical modes stand in for the optical modes at all wavevectors, oxygen in the 222 model has an rms motion of 0.005~nm per axis at 300~K. That is well below O1's 0.036~nm shift along $c$, but comparable with the smaller O2 shifts. Acoustic modes, omitted here, add to this motion.

For hafnia there is one legitimate shortcut. The familiar monoclinic $P2_1/c$, tetragonal $P4_2/nmc$ and orthorhombic $Pbca$ phases all have inversion centres. If other evidence limits your sample to these and $Pca2_1$, a genuine shared mode that is not activated by defects shows that $Pca2_1$ is present, though in a mixed film not that it is the only phase. The conclusion then rests on that list of candidates as much as on the spectra.
